# Choosing bits, tolerance and broadening for quantics Green-function zone sums: a numerical check

```python
"""Quantics tensor trains for lattice Green functions and their zone averages.

Result under test: on 2^R points per direction a cosine has bond dimension <= 2,
the zone average of G(k) = 1/(z - eps(k)) is a product of bit-averaged cores,
and cross interpolation costs evaluations set by the bond dimension, not by the
number of grid points.

Symbols: eps(k) = -2 t sum_d cos k_d, t = 1 (energy unit); z = x + i eta;
D = number of directions; R = bits per direction; N = 2^R; bits are interleaved,
most significant first. Bond dimension = number of states shared by two cores.
"""
import numpy as np

rng = np.random.default_rng(7)
PAIRS = 3  # forward plus backward sweeps


def green(z, R):
    return lambda m: 1 / (z + 2 * np.cos(2 * np.pi * m / 2**R).sum(axis=-1))


def choose_pivots(matrix, cutoff):
    """Fully pivoted elimination, stopped when the residual is below cutoff."""
    rest = matrix.copy()
    rows, cols = [], []
    for _ in range(min(rest.shape)):
        i, j = divmod(int(np.argmax(np.abs(rest))), rest.shape[1])
        if rows and abs(rest[i, j]) <= cutoff:
            break
        rows.append(i)
        cols.append(j)
        rest -= np.outer(rest[:, j] / rest[i, j], rest[i])
        rest[i] = 0
        rest[:, j] = 0
    return rows, cols


def cross_interpolate(func, R, D, tol):
    """Return cores, bond dimensions and number of requested function values."""
    L, N = R * D, 2**R
    weight = np.zeros((L, D), dtype=np.int64)
    for s in range(L):
        weight[s, s % D] = 1 << (R - 1 - s // D)
    # seeds: random points and two grid points with equal components,
    # each the nearest one to a shell point with cos k_d = -1/4
    shell = int(round(N * np.arccos(-0.25) / (2 * np.pi)))
    seeds = np.vstack([rng.integers(0, N, (30, D)),
                       np.full((1, D), shell), np.full((1, D), N - shell)])
    left = [np.zeros((1, D), dtype=np.int64) for _ in range(L + 1)]
    right = [np.zeros((1, D), dtype=np.int64) for _ in range(L + 1)]
    suffix = np.zeros_like(seeds)
    for s in range(L - 1, 0, -1):
        suffix = suffix + (seeds & weight[s])
        right[s] = np.unique(suffix, axis=0)
    requested = 0

    def table(rows, cols):
        nonlocal requested
        requested += len(rows) * len(cols)
        return func(rows[:, None, :] + cols[None, :, :]).astype(complex)

    def with_bit(points, s):
        return np.vstack([points, points + weight[s]])

    scale = np.abs(func(seeds)).max()
    order = list(range(1, L)) + list(range(L - 1, 0, -1))
    for s in order * PAIRS:
        rows, cols = with_bit(left[s - 1], s - 1), with_bit(right[s + 1], s)
        values = table(rows, cols)
        scale = max(scale, np.abs(values).max())
        i, j = choose_pivots(values, tol * scale)
        left[s], right[s] = rows[i], cols[j]
    cores = [table(with_bit(left[0], 0), right[1]).reshape(1, 2, -1)]
    for s in range(1, L):
        pivot_matrix = table(left[s], right[s])
        values = table(left[s], with_bit(right[s + 1], s))
        core = np.linalg.solve(pivot_matrix, values)
        cores.append(core.reshape(len(left[s]), 2, -1))
    return cores, [len(left[s]) for s in range(1, L)], requested


def evaluate(cores, R, D, m):
    state = np.ones((len(m), 1), dtype=complex)
    for s, core in enumerate(cores):
        bit = (m[:, s % D] >> (R - 1 - s // D)) & 1
        new = np.empty((len(m), core.shape[2]), dtype=complex)
        for b in (0, 1):
            new[bit == b] = state[bit == b] @ core[:, b, :]
        state = new
    return state[:, 0]


def zone_average(cores):
    state = np.ones(1, dtype=complex)
    for core in cores:
        state = state @ core.mean(axis=1)
    return state[0]


def chain_root(z):
    """Root of w + 1/w = -z inside the unit circle."""
    z = np.asarray(z, dtype=complex)
    s = np.sqrt(z * z / 4 - 1)
    a, b = -z / 2 + s, -z / 2 - s
    return np.where(np.abs(a) < np.abs(b), a, b)


def chain_local(z):
    w = chain_root(z)
    return 1 / (w - 1 / w)


print("Energies in units of t, Green functions in units of 1/t")

# --- cosine: unfolding ranks and explicit rotation cores ---
cosine = np.cos(2 * np.pi * np.arange(2**10) / 2**10)
cos_ranks = [int(np.linalg.matrix_rank(cosine.reshape(2**c, -1)))
             for c in range(1, 10)]
assert cos_ranks == [1] + [2] * 8
R_cos = 30
cos_cores = []
for level in range(1, R_cos + 1):
    a = 2 * np.pi / 2**level
    turn = np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])
    cos_cores.append(np.stack([np.eye(2), turn], axis=1))
cos_cores[0] = cos_cores[0][:1]
cos_cores[-1] = cos_cores[-1][:, :, :1]
m = rng.integers(0, 2**R_cos, (1000, 1))
cos_error = np.abs(evaluate(cos_cores, R_cos, 1, m)
                   - np.cos(2 * np.pi * m[:, 0] / 2**R_cos)).max()
assert cos_error < 1e-12 and abs(zone_average(cos_cores)) < 1e-14
print("cosine, R=10, bond dimensions:", cos_ranks)
print(f"cosine, R=30, rotation cores, largest error: {cos_error:.1e}")

# --- Taylor remainder on the far block closest to the energy shell ---
z_taylor = 1 + 0.25j
h = 2 * np.pi / 64
centre = (np.arange(64) + 0.5) * h
gap = np.abs(z_taylor + 2 * np.cos(centre)[:, None] + 2 * np.cos(centre))
far_gap = np.where(gap >= 8 * np.expm1(h), gap, np.inf)
ix, iy = np.unravel_index(np.argmin(far_gap), gap.shape)
circle = h * np.exp(2j * np.pi * np.arange(64) / 64)
on_torus = 1 / (z_taylor + 2 * np.cos(centre[ix] + circle)[:, None]
                + 2 * np.cos(centre[iy] + circle))
coefficient = np.fft.fft2(on_torus) / 64**2
u = np.linspace(-0.5, 0.5, 33)
power = u[:, None] ** np.arange(64)
exact = 1 / (z_taylor + 2 * np.cos(centre[ix] + h * u)[:, None]
             + 2 * np.cos(centre[iy] + h * u))
degree = np.add.outer(np.arange(64), np.arange(64))
print(f"far block: side {h:.4f}, |z-eps(c)| = {gap[ix, iy]:.4f}")
for p in (4, 8, 12):
    remainder = np.abs(exact - power @ (coefficient * (degree < p)) @ power.T).max()
    bound = 2.0**-p * (2 * p + 4) * 2 / gap[ix, iy]
    assert remainder <= bound
    print(f"  Taylor degree < {p}: remainder {remainder:.2e}, bound {bound:.2e}")


# --- number of near blocks as eta -> 0 ---
def near_blocks(level, D, x):
    side = 2 * np.pi / 2**level
    c = 2 * np.cos((np.arange(2**level) + 0.5) * side)
    distance = np.abs(x + c) if D == 1 else np.abs(x + c[:, None] + c)
    return int((distance < 4 * D * np.expm1(side)).sum())


near1 = [near_blocks(v, 1, 0.5) for v in (7, 8, 9, 14)]
near2 = [near_blocks(v, 2, 1.0) for v in (7, 8, 9)]
assert max(near1) <= 12
assert all(1.7 < b / a < 2.3 for a, b in zip(near2, near2[1:]))
print("near blocks 1D, x=0.5, levels 7,8,9,14:", near1)
print("near blocks 2D, x=1, levels 7,8,9:", near2)

# --- one dimension ---
TOL1 = 1e-10
print(f"1D: x=0.5, pivot tolerance {TOL1:.0e} relative to max|G|")
chi1 = {}
for eta in (0.1, 0.01, 0.001):
    z = 0.5 + 1j * eta
    for R in ((20,) if eta > 0.001 else (10, 14, 20)):
        cores, ranks, requested = cross_interpolate(green(z, R), R, 1, TOL1)
        N = 2**R
        w = complex(chain_root(z))
        closed = complex(chain_local(z)) * (1 + w**N) / (1 - w**N)
        average = zone_average(cores)
        assert abs(average - closed) < 100 * TOL1 / eta
        if R <= 14:
            direct = green(z, R)(np.arange(N)[:, None]).mean()
            assert abs(direct - closed) < 1e-9
        if R == 20:
            chi1[eta] = max(ranks)
        print(f"  eta={eta} R={R}: max bond {max(ranks)}, values {requested}, "
              f"average {average.real:.6f}{average.imag:+.6f}i, "
              f"error vs closed form {abs(average - closed):.1e}")
integral1 = complex(chain_local(0.5 + 0.001j))
print(f"  integral at eta=0.001: {integral1.real:.6f}{integral1.imag:+.6f}i")
assert chi1[0.001] <= 1.5 * chi1[0.1]

# --- two dimensions: complete check on a small grid ---
TOL2 = 1e-6
R, eta = 7, 0.5
func = green(1 + 1j * eta, R)
cores, ranks, _ = cross_interpolate(func, R, 2, TOL2)
grid = np.stack(np.meshgrid(np.arange(2**R), np.arange(2**R), indexing="ij"), -1)
full = func(grid)
train = evaluate(cores, R, 2, grid.reshape(-1, 2))
worst = np.abs(train - full.ravel()).max()
assert worst < 100 * TOL2 / eta
assert abs(train.mean() - zone_average(cores)) < 1e-11
assert abs(full.mean() - zone_average(cores)) <= worst + 1e-12
axes = [a for b in range(R) for a in (b, R + b)]
tensor = full.reshape((2,) * (2 * R)).transpose(axes)
needed = []
for s in range(1, 2 * R):
    singular = np.linalg.svd(tensor.reshape(2**s, -1), compute_uv=False)
    needed.append(int((singular > worst * 2**R * (1 + 1e-8)).sum()))
assert all(a >= b for a, b in zip(ranks, needed))
assert max(ranks) <= 3 * max(needed)
print(f"2D: x=1, pivot tolerance {TOL2:.0e} relative to max|G|")
print(f"  eta=0.5 R=7, all {4**R} points: largest error {worst:.1e}")
print("  bond dimensions, cross interpolation:", ranks)
print("  lower bounds from singular values:   ", needed)

# --- two dimensions: dependence on R and on eta ---
kx = 2 * np.pi * np.arange(4096) / 4096
runs = {}
for eta, R in ((0.5, 10), (0.5, 15), (0.5, 20), (1.0, 20), (0.25, 20)):
    z = 1 + 1j * eta
    func = green(z, R)
    cores, ranks, requested = cross_interpolate(func, R, 2, TOL2)
    integral = chain_local(z + 2 * np.cos(kx)).mean()
    average = zone_average(cores)
    m = rng.integers(0, 2**R, (2000, 2))
    sampled = np.abs(evaluate(cores, R, 2, m) - func(m)).max()
    assert sampled < 100 * TOL2 / eta
    assert abs(average - integral) < 100 * TOL2 / eta
    # count expected if the final bond dimensions held during all sweeps
    chi = [1] + ranks + [1]
    expected = 2 * PAIRS * sum(4 * chi[s - 1] * chi[s + 1]
                               for s in range(1, 2 * R))
    assert 0.4 < requested / expected < 2
    runs[eta, R] = (max(ranks), requested)
    print(f"  eta={eta} R={R}: max bond {max(ranks)}, values {requested}, "
          f"estimate from final bonds {expected}")
    print(f"    average {average.real:.6f}{average.imag:+.6f}i, error vs integral "
          f"{abs(average - integral):.1e}, sampled error {sampled:.1e}")
    if (eta, R) == (0.5, 20):
        print("    bond dimensions at every fourth bond:", ranks[3::4])
assert abs(runs[0.5, 20][0] / runs[0.5, 10][0] - 1) < 0.2
assert runs[0.5, 20][1] < 2 * runs[0.5, 10][1]
for item in (0, 1):
    assert runs[1.0, 20][item] < runs[0.5, 20][item] < runs[0.25, 20][item]

# --- the dispersion itself on the same large grid ---
R = 20


def dispersion(m):
    return -2 * np.cos(2 * np.pi * m / 2**R).sum(axis=-1)


cores, ranks, requested = cross_interpolate(dispersion, R, 2, 1e-11)
m = rng.integers(0, 2**R, (2000, 2))
band_error = np.abs(evaluate(cores, R, 2, m) - dispersion(m)).max()
assert max(ranks) == 4 and band_error < 1e-8
assert abs(zone_average(cores)) < 1e-8
assert requested < 0.2 * runs[0.5, 20][1]
print(f"2D dispersion R=20: max bond {max(ranks)}, values {requested}, "
      f"sampled error {band_error:.1e}")
print(f"grid points at R=20 in 2D: {4**20:.3e}")
print("tests ok")
```

Running it gives:

```
Energies in units of t, Green functions in units of 1/t
cosine, R=10, bond dimensions: [1, 2, 2, 2, 2, 2, 2, 2, 2]
cosine, R=30, rotation cores, largest error: 6.7e-16
far block: side 0.0982, |z-eps(c)| = 0.8367
  Taylor degree < 4: remainder 2.50e-04, bound 1.79e+00
  Taylor degree < 8: remainder 4.35e-08, bound 1.87e-01
  Taylor degree < 12: remainder 7.58e-12, bound 1.63e-02
near blocks 1D, x=0.5, levels 7,8,9,14: [8, 8, 8, 8]
near blocks 2D, x=1, levels 7,8,9: [1888, 3712, 7312]
1D: x=0.5, pivot tolerance 1e-10 relative to max|G|
  eta=0.1 R=20: max bond 13, values 39136, average 0.006855-0.515574i, error vs closed form 9.2e-12
  eta=0.01 R=20: max bond 13, values 53778, average 0.000688-0.516390i, error vs closed form 8.6e-11
  eta=0.001 R=10: max bond 12, values 13648, average 0.649906-0.397089i, error vs closed form 4.3e-12
  eta=0.001 R=14: max bond 13, values 32430, average -0.000073-0.516564i, error vs closed form 9.2e-11
  eta=0.001 R=20: max bond 13, values 62626, average 0.000069-0.516398i, error vs closed form 1.6e-10
  integral at eta=0.001: 0.000069-0.516398i
2D: x=1, pivot tolerance 1e-06 relative to max|G|
  eta=0.5 R=7, all 16384 points: largest error 1.9e-06
  bond dimensions, cross interpolation: [2, 4, 8, 16, 32, 57, 74, 64, 32, 16, 8, 4, 2]
  lower bounds from singular values:    [2, 4, 8, 16, 32, 46, 56, 53, 32, 16, 8, 4, 2]
  eta=0.5 R=10: max bond 95, values 809201, estimate from final bonds 799344
    average 0.182553-0.423643i, error vs integral 1.0e-08, sampled error 2.8e-06
  eta=0.5 R=15: max bond 98, values 881402, estimate from final bonds 855336
    average 0.182553-0.423643i, error vs integral 6.1e-08, sampled error 5.9e-06
  eta=0.5 R=20: max bond 97, values 895124, estimate from final bonds 875424
    average 0.182553-0.423644i, error vs integral 2.5e-07, sampled error 3.5e-06
    bond dimensions at every fourth bond: [16, 92, 38, 17, 8, 6, 4, 3, 3]
  eta=1.0 R=20: max bond 75, values 500349, estimate from final bonds 470304
    average 0.131784-0.381793i, error vs integral 2.3e-07, sampled error 1.9e-06
  eta=0.25 R=20: max bond 126, values 1561117, estimate from final bonds 1614888
    average 0.216477-0.438832i, error vs integral 6.1e-08, sampled error 7.0e-06
2D dispersion R=20: max bond 4, values 29214, sampled error 8.4e-15
grid points at R=20 in 2D: 1.100e+12
tests ok
```
